# Depolarizing field of a short-circuited ferroelectric with a linear dead layer

## The decision: which field enters the material law at zero voltage

A retention or switching calculation for a ferroelectric capacitor needs the field inside the ferroelectric film. At zero applied voltage one must decide whether to set that field to zero or to give it a value fixed by the polarization. If the whole gap between the electrodes is a uniformly polarized ferroelectric and the electrodes are ideal, the field is zero. If part of the gap is a layer without spontaneous polarization, a dead layer, the film carries a field opposed to its own polarization. For a 10 nm film with a 1 nm dead layer and the parameters used below, this field is about 0.7 MV/cm, comparable with a coercive field of roughly 1 MV/cm.

## Model and conventions

The $x$ axis is normal to the plates and runs from the first electrode through the film to the dead layer and the second electrode. Fields and polarization are positive along $+x$. The film has thickness $d_f$, the dead layer $d_d$. SI equations are used, and permittivities $\varepsilon_f,\varepsilon_d$ are relative.

The film's displacement is divided into a linear background and a remainder $P$:

$$D_f=\varepsilon_0\varepsilon_f E_f+P,\qquad D_d=\varepsilon_0\varepsilon_d E_d .$$

The linear response contained in $\varepsilon_f$ must not be counted again in $P$. Here $P$ is the value present in the short-circuited state, which may be smaller than the value at zero film field.

The plates are wide compared with their separation, $P$ is uniform, the electrodes are ideal metals of the same kind with no built-in voltage, and the interface between film and dead layer carries no free or trapped charge. The last three conditions are relaxed in part below.

## Derivation

Apply Gauss's law to a flat box enclosing the inner interface. There is no free charge in it, so the normal displacement is continuous:

$$\varepsilon_0\varepsilon_f E_f+P=\varepsilon_0\varepsilon_d E_d. \tag{1}$$

The short circuit puts both electrodes at one potential. The line integral of the field across the stack therefore vanishes:

$$E_f d_f+E_d d_d=0\quad\Rightarrow\quad E_d=-E_f\frac{d_f}{d_d}. \tag{2}$$

The two fields have opposite directions. Insert (2) into (1) and collect the terms in $E_f$:

$$P=-\varepsilon_0E_f\left(\varepsilon_f+\varepsilon_d\frac{d_f}{d_d}\right).$$

Define the dead layer's thickness divided by its relative permittivity,

$$s=\frac{d_d}{\varepsilon_d}.$$

The bracket is then $\varepsilon_f+d_f/s=(d_f+\varepsilon_f s)/s$, and

$$\boxed{E_f=-\frac{P\,s}{\varepsilon_0(d_f+\varepsilon_f s)}} \tag{3}$$

The minus sign states that the field opposes the polarization. Equation (2) gives the dead-layer field, where $s/d_d=1/\varepsilon_d$ has been used:

$$E_d=\frac{P\,d_f}{\varepsilon_0\varepsilon_d(d_f+\varepsilon_f s)}. \tag{4}$$

The displacement, equal to the magnitude of the charge per area on either electrode, is

$$D=\varepsilon_0\varepsilon_dE_d=\frac{P\,d_f}{d_f+\varepsilon_f s}. \tag{5}$$

For positive $P$ the first electrode carries $+D$ and the second $-D$. The electrodes screen the fraction $D/P<1$ of the polarization charge. The zero-voltage condition prevents them from supplying more, because a larger $D$ would raise the voltage across the dead layer without a matching opposite voltage across the film.

With the capacitances per area $C_f=\varepsilon_0\varepsilon_f/d_f$ and $C_d=\varepsilon_0/s$, one has $C_d/C_f=d_f/(\varepsilon_f s)$. Dividing numerator and denominator of (3) by $\varepsilon_f s$ gives

$$E_f=-\frac{P}{\varepsilon_0\varepsilon_f}\,\frac{1}{1+C_d/C_f}.$$

## Two limits

For $\varepsilon_f s\ll d_f$, the denominator of (3) reduces to $\varepsilon_0d_f$:

$$E_f\simeq-\frac{P s}{\varepsilon_0 d_f}.$$

At fixed $P$ and $s$, the field then varies as $1/d_f$, and it vanishes as $s\to0$. In the opposite limit, $\varepsilon_f s\gg d_f$, it tends to $-P/(\varepsilon_0\varepsilon_f)$. The electrode charge (5) then tends to zero, so the film is unscreened although the outer circuit is closed.

## Energy and the direction of the field

The field energy per area, with the linear background included, is

$$W=\tfrac12\varepsilon_0\left(\varepsilon_fE_f^2d_f+\varepsilon_dE_d^2d_d\right).$$

Use (1) in the second term, writing $\varepsilon_0\varepsilon_dE_d=\varepsilon_0\varepsilon_fE_f+P$, and then (2), writing $E_dd_d=-E_fd_f$:

$$W=\tfrac12\varepsilon_0\varepsilon_fE_f^2d_f-\tfrac12(\varepsilon_0\varepsilon_fE_f+P)E_fd_f=-\tfrac12PE_fd_f.$$

With (3) this becomes

$$W=\frac{P^2s\,d_f}{2\varepsilon_0(d_f+\varepsilon_f s)},\qquad E_f=-\frac1{d_f}\frac{dW}{dP}.$$

The external circuit does no work at zero voltage, so an increase of $|P|$ must itself supply the added field energy. The opposing field expresses that cost.

## Applied voltage, interface charge and the load line

Let $V$ be the potential of the first electrode minus that of the second, and let $\sigma$ be the free or trapped charge per area at the inner interface. The two starting equations become

$$\varepsilon_0\varepsilon_dE_d-\varepsilon_0\varepsilon_fE_f-P=\sigma,\qquad E_fd_f+E_dd_d=V.$$

The first gives $E_d=[\varepsilon_fE_f+(P+\sigma)/\varepsilon_0]/\varepsilon_d$. Multiplication by $d_d$ turns $1/\varepsilon_d$ into $s$, and the voltage equation reads

$$E_f(d_f+\varepsilon_f s)=V-\frac{(P+\sigma)s}{\varepsilon_0}. \tag{6}$$

Here $P$ is the value at the actual film field, and $P(0)$ denotes its value at zero film field. At $V=0$, the charge $\sigma=-P(0)$ removes the field. If $P$ does not change with the field, half that charge halves it. Without interface charge, the field is removed by the bias $V=P(0)s/\varepsilon_0$.

If the material law gives $P(E_f)$, equation (6) is a load line. The operating point is a root of

$$F(E_f)=(d_f+\varepsilon_f s)E_f+\frac{s}{\varepsilon_0}\,[P(E_f)+\sigma]-V .$$

On a branch where $P$ is continuous, bounded and non-decreasing for all fields, $F$ increases strictly from $-\infty$ to $+\infty$ and has one root. A hysteretic law must be followed along the branch selected by its history. For such a branch with $P(0)>0$, at $V=\sigma=0$, the root is negative and $P$ there does not exceed $P(0)$. Inserting the zero-field value into (3) therefore gives an upper bound on $|E_f|$ within this model.

Some material data give the total displacement $D_f$ instead of $P$. For $\sigma=0$ the dead-layer voltage is $D_fs/\varepsilon_0$, and the voltage equation gives directly

$$E_f=\frac{V-D_fs/\varepsilon_0}{d_f}. \tag{7}$$

Here $\varepsilon_f$ does not appear, because its contribution is already in $D_f$. Using total displacement in (3) would count the background twice.

## Several layers and imperfect electrodes

If there are several linear layers without free charge, on either side of the film, the same $D$ passes through each. Layer $j$ has the voltage $Dd_j/(\varepsilon_0\varepsilon_j)$. The sum is $Ds/\varepsilon_0$ with

$$s=\sum_j\frac{d_j}{\varepsilon_j},\qquad\text{or}\qquad s=\int\frac{dx}{\varepsilon(x)}$$

for graded layers. Equation (3) holds with this $s$; the position and order of the layers do not affect $E_f$.

A real electrode screens over a finite depth. In linear Thomas–Fermi screening, the potential measured from the metal's interior obeys $\phi''=\phi/\lambda^2$. The field decays as $e^{-z/\lambda}$ with depth $z$, from the surface value $D/(\varepsilon_0\varepsilon_m)$, where $\varepsilon_m$ is the metal's bound-electron and lattice permittivity. Its integral is $D\lambda/(\varepsilon_0\varepsilon_m)$. Both electrodes contribute with the same sign, so two equal ones give

$$s\;\to\;s+\frac{2\lambda}{\varepsilon_m},\qquad \lambda^2=\frac{\varepsilon_0\varepsilon_m}{e^2g(E_F)}.$$

Here $g(E_F)$ is the density of states per volume and energy at the Fermi energy. For free electrons of density $n$, $g=3n/(2E_F)$.

## A laterally modulated polarization

In a film with domains, interface charges of opposite sign lie side by side. This lowers the opposing field averaged through the film thickness, but not the field at every point. A tractable case is $P_x=P\cos ky$, independent of $x$, with isotropic background permittivities and ideal electrodes. There is no bound volume charge, so the potential $\phi=f(x)\cos ky$ satisfies $f''=k^2f$ in each layer. With $f=0$ at the electrodes and $f=A$ at the interface,

$$f=A\frac{\sinh kx}{\sinh kd_f}\ \text{(film)},\qquad f=A\frac{\sinh k(d_f+d_d-x)}{\sinh kd_d}\ \text{(dead layer)}.$$

The slopes on the two sides of the interface are $Ak\coth kd_f$ and $-Ak\coth kd_d$. Continuity of normal displacement gives

$$-\varepsilon_0\varepsilon_fAk\coth kd_f+P=\varepsilon_0\varepsilon_dAk\coth kd_d,$$

$$A=\frac{P}{\varepsilon_0k(\varepsilon_f\coth kd_f+\varepsilon_d\coth kd_d)}.$$

At a crest of the modulation, the field averaged through the film thickness is $-A/d_f$. As $k\to0$, $k\coth kd\to1/d$, and (3) returns. For $k>0$, $k\coth kd>1/d$, so the average opposing field is smaller than for uniform polarization of the same amplitude.

## Worked example: a hafnium zirconium oxide capacitor

Take rough typical values for a Hf$_{0.5}$Zr$_{0.5}$O$_2$ memory capacitor with TiN electrodes: $P=20$ uC/cm2, $d_f=10$ nm, $\varepsilon_f=30$, and a non-ferroelectric layer with $d_d=1$ nm and $\varepsilon_d=30$. Then

$$s=\frac{1}{30}\ \text{nm}=0.0333\ \text{nm},\qquad d_f+\varepsilon_fs=10+1=11\ \text{nm}.$$

Since $P/\varepsilon_0=225.9$ MV/cm,

$$E_f=-225.9\times\frac{0.0333}{11}\ \text{MV/cm}=-0.68\ \text{MV/cm},$$

or $-0.068$ V/nm. The film voltage is $-0.68$ V and the dead-layer voltage $+0.68$ V. As the dead layer is ten times thinner, its field is ten times larger, 6.8 MV/cm. The electrode charge is $20\times10/11=18.2$ uC/cm2. A mere 9% of the polarization charge is left unscreened, yet the unscreened field scale $P/(\varepsilon_0\varepsilon_f)=7.5$ MV/cm is so large that this remainder matters.

The thin-dead-layer estimate gives $-0.75$ MV/cm, 10% larger in magnitude than (3), because it drops $\varepsilon_fs=1$ nm beside $d_f=10$ nm. With $P$ held fixed, the bias that removes the film field is 0.75 V. It exceeds the short-circuit dead-layer voltage because at zero film field $D$ has risen from 18.2 to 20 uC/cm2.

With $P$ and the dead layer held fixed, the film field changes with film thickness as follows:

| $d_f$ (nm) | $E_f$ (MV/cm) |
|---:|---:|
| 5 | −1.25 |
| 10 | −0.68 |
| 20 | −0.36 |

Halving the film from 10 to 5 nm raises the magnitude by less than a factor of two, since the denominator $d_f+\varepsilon_fs$ falls from 11 to 6 nm. At 5 nm the calculated field exceeds the rough coercive field. The assumed uniform, uncompensated polarization is then doubtful, and the load line should replace the fixed value of $P$.

## What the example leaves out

**Electrode screening.** A rough free-electron density of $5\times10^{22}$ cm$^{-3}$ for TiN, with the free-electron mass and $\varepsilon_m=1$, gives $\lambda=0.060$ nm. The two electrodes add 0.121 nm to $s$, 3.6 times the dead layer's own contribution. At fixed $P$ the field becomes $-2.4$ MV/cm. This estimate is crude: a larger $\varepsilon_m$ reduces $\lambda/\varepsilon_m$ as $\varepsilon_m^{-1/2}$ at fixed density of states, and a continuum description is doubtful over such a short length. It does show that the ideal-electrode result cannot be taken as a complete prediction for this device.

**Interface charge.** For positive $P$ the inner interface is 0.68 V above the electrodes and attracts electrons. Consider tunnelling from the adjacent electrode through a barrier of height $\Phi$ tilted by $E_d$, with effective mass $m^*$. With $x$ now measured from that electrode towards the interface, the WKB exponent is

$$2\int_0^{d_d}\frac{\sqrt{2m^*(\Phi-eE_dx)}}{\hbar}\,dx=\frac{4\sqrt{2m^*}}{3\hbar eE_d}\left[\Phi^{3/2}-(\Phi-eE_dd_d)^{3/2}\right].$$

For rough values $\Phi=2$ eV and $m^*=0.2\,m_e$ it is 5.9. An assumed attempt time of 0.1 ps, multiplied by the exponential of this number, gives about 40 ps. Lattice relaxation at traps is omitted and may lengthen the time greatly. The barrier alone therefore gives little protection against charging if suitable interface states exist. Full compensation needs $1.2\times10^{14}$ electrons per cm2; the model does not say how many states are available.

**Breakdown.** The dead-layer field is 1.4 times a rough breakdown field of 5 MV/cm. A breakdown value for thicker films need not apply to a 1 nm layer, but a perfectly insulating dead layer is a questionable assumption at this field.

**Domains.** For a sinusoidal modulation with a half period of 10 nm, the thickness-averaged field at a crest is $-0.56$ MV/cm, 18% smaller in magnitude than the uniform result. The local field is uneven: below the same crest it is $-Ak\coth kd_f=-1.8$ MV/cm at the interface with the dead layer, larger in magnitude than the uniform result, and only $-0.15$ MV/cm at the first electrode. Sharp domain walls would require further harmonics.

## Comparison with a real capacitor

The film thickness, polarization and permittivity lie in the usual range for hafnium zirconium oxide capacitors. The dead layer is an assumed one, since its thickness and permittivity depend on processing. Real films are polycrystalline and can hold domains and trapped charge, so uniform $P$ and $\sigma=0$ are the assumptions most open to question. By (6), trapped charge can move the field from $-0.68$ MV/cm to zero, while the crude electrode estimate moves it to $-2.4$ MV/cm. The coercive field taken from a measured loop may itself include the effects of dead layers and domains, so the ratio of the local film field to it, 0.68 here, is a guide to size and not a switching criterion.

## Use in a calculation

First establish whether the material data give $P$ or total displacement, and use (6) or (7) accordingly. Then form $s$ from every linear layer in series, including an electrode contribution if it is not already contained in a fitted value. Interface charge acts only through the part $s_2$ of $s$ on the charged side of the film, including the screening contribution of the second electrode, because the layers on the other side of the film still carry the displacement $D_f$. With layers or screening on both sides, therefore, replace $\sigma s$ by $\sigma s_2$ in (6), and $D_fs$ by $D_fs+\sigma s_2$ in (7). Solve for the film field together with the material law at each voltage and time. If interface charge can move during the simulated time, $\sigma$ needs its own rate equation. On times too short for charge to move, $\sigma$ keeps its earlier value, which is zero only if the interface was initially uncharged. In the ideal-electrode model with one dead layer, charge that compensated the old polarization doubles the magnitude of the film field after a fast reversal of $P$ at fixed $|P|$, compared with an uncharged interface. The dead-layer field doubles as well, to 13.7 MV/cm in the example, far above the rough breakdown field, and the barrier estimate above allows charging within tens of picoseconds; the doubling therefore applies only as long as the traps hold their charge. At zero voltage the film field vanishes for $\sigma=-P(0)s/s_2$, which equals $-P(0)$ only if all of $s$ lies on the charged side of the film. Otherwise, with $s_1=s-s_2$, this charge exceeds $P(0)$ in magnitude, reverses the dead-layer field and puts the interface at the potential $-P(0)s_1/\varepsilon_0$, which repels electrons. The field that draws electrons from the second electrode already vanishes when $D_f+\sigma=0$, and the film field is then (3) with $s_1$ in place of $s$: $-1.2$ MV/cm at fixed $P$ for the crude electrode estimate above.
